# Why a Correct Fluorescence Composition Does Not Prove a Mixed Film: a program that tests the result

```python
"""
Result under test: thin-film X-ray fluorescence (XRF) gives areal metal amounts,
not their depth order. A mixed SrTiO3 film and an SrO/TiO2 laminate with equal
metal amounts give the same Sr/Ti ratio R, except for the small relative shift
    R_lam/R_mix - 1 = (B_Sr + A_Ti)/(2 p)        (first order, SrO on top)
p    : number of bilayers
A_Ti : optical depth of all SrO for the Ti signal (incoming plus outgoing)
B_Sr : optical depth of all TiO2 for the Sr signal (incoming plus outgoing)
A stack is a list of (Sr, Ti) amounts in mol/cm2, from the surface down;
oxygen follows as Sr + 2 Ti. Reflectivity is computed as a depth-sensitive contrast.
Densities and attenuation coefficients are rough typical inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import exp1, ndtr

rng = np.random.default_rng(4)
M_SR, M_TI, M_O = 87.62, 47.867, 15.999             # g/mol
RHO_MIX, RHO_SRO, RHO_TIO2 = 5.1, 5.0, 3.9          # g/cm3, rough
# mass attenuation in cm2/g for (Sr, Ti, O), rough
MU = {"in": (95., 23., 1.2),       # 17.5 keV excitation
      "Sr": (25., 42., 2.0),       # 14.2 keV Sr K line
      "Ti": (600., 140., 65.),     # 4.5 keV Ti K line
      "refl": (115., 200., 12.)}   # 8.05 keV reflectivity beam
SR_K_ABSORPTION, SR_K_YIELD = 80., 0.7              # cm2/g and fraction, rough
SIN_ANGLE = np.sin(np.radians(45.))
thickness_mix = 40.0                                # nm
periods = 10
M_SRO, M_TIO2 = M_SR + M_O, M_TI + 2*M_O
amount = RHO_MIX*thickness_mix*1e-7/(M_SRO + M_TIO2)  # mol/cm2 of each metal


def molar_absorption(beam):
    """Absorption of SrO and of TiO2 in cm2/mol."""
    sr, ti, ox = MU[beam]
    return np.array([M_SR*sr + M_O*ox, M_TI*ti + 2*M_O*ox])


def path_absorption(line):
    return (molar_absorption("in") + molar_absorption(line))/SIN_ANGLE


def laminate(total, p, separation=1.0):
    """p bilayers; separation 1 is pure SrO on pure TiO2, 0 is mixed."""
    rich, poor = (1 + separation)/2, (1 - separation)/2
    return np.array([(rich, poor), (poor, rich)]*p)*total/p


def relative_signal(stack, line):
    """Attenuated signal divided by the signal without attenuation."""
    column = 0 if line == "Sr" else 1
    depth = stack @ path_absorption(line)
    above = np.cumsum(depth) - depth
    weights = stack[:, column]
    return np.sum(weights*np.exp(-above)*(-np.expm1(-depth))/depth)/weights.sum()


def apparent_ratio(stack):
    true_ratio = stack[:, 0].sum()/stack[:, 1].sum()
    return true_ratio*relative_signal(stack, "Sr")/relative_signal(stack, "Ti")


def composition_moments(stack):
    metals = stack.sum(axis=1)
    x = stack[:, 0]/metals
    mean = np.average(x, weights=metals)
    return mean, np.average((x - mean)**2, weights=metals)


# ---- fluorescence: attenuated sums against the first-order law
mixed = np.array([(amount, amount)])
layered = laminate(amount, periods)
half = laminate(amount, periods, 0.5)
ratio_mix, ratio_lam, ratio_half = map(apparent_ratio, (mixed, layered, half))
A_Ti = amount*path_absorption("Ti")[0]
B_Sr = amount*path_absorption("Sr")[1]
T_Sr = amount*path_absorption("Sr").sum()
T_Ti = amount*path_absorption("Ti").sum()
for p in (1, 2, 5, 10, 20):
    predicted = (B_Sr + A_Ti)/(2*p)
    stack = laminate(amount, p)
    top_sro = apparent_ratio(stack)/ratio_mix - 1
    top_tio2 = apparent_ratio(stack[::-1])/ratio_mix - 1
    # neglected second-order terms are of relative size T_Ti, about one percent
    assert abs(top_sro/predicted - 1) < 0.03
    assert abs(top_tio2/predicted + 1) < 0.03
shift = ratio_lam/ratio_mix - 1
shift_formula = (B_Sr + A_Ti)/(2*periods)
assert abs(ratio_mix - 1 - (T_Ti - T_Sr)/2) < T_Ti**2

# shuffled sublayers lie between the two single-bilayer stacks
single = laminate(amount, 1)
highest, lowest = apparent_ratio(single), apparent_ratio(single[::-1])
shuffled = np.array([apparent_ratio(rng.permutation(layered)) for _ in range(500)])
assert np.all(shuffled <= highest) and np.all(shuffled >= lowest)

# the same average permits different local variances
mean_mix, var_mix = composition_moments(mixed)
mean_lam, var_lam = composition_moments(layered)
mean_half, var_half = composition_moments(half)
assert np.allclose([mean_mix, mean_lam, mean_half], 0.5)
for _ in range(100):
    mean_any, var_any = composition_moments(rng.random((12, 2)))
    assert 0 <= var_any <= mean_any*(1 - mean_any)

# a thick film where the thin-film statement fails
thick_nm = 2000.0
thick_amount = amount*thick_nm/thickness_mix
thick_shift = (apparent_ratio(laminate(thick_amount, 1))
               / apparent_ratio(np.array([(thick_amount, thick_amount)])) - 1)
assert thick_shift > 0.1

# counting law checked with simulated counts
counts_needed = 2/shift**2
simulated = rng.poisson(counts_needed, 40000)/rng.poisson(counts_needed, 40000)
assert abs(simulated.std()/shift - 1) < 0.03


# ---- secondary fluorescence: Sr K photons ionizing Ti
# Straight rays are assumed. Nearly all of the change on lamination comes from
# directions below the critical angle, where this assumption fails.
def mean_exp1(stack, slices):
    """Mean E1 of optical distance over all Sr-Ti pairs."""
    fine = np.repeat(stack/slices, slices, axis=0)
    depth = fine @ molar_absorption("Sr")
    centre = np.cumsum(depth) - depth/2
    distance = np.abs(centre[:, None] - centre[None, :])
    np.fill_diagonal(distance, 1.0)
    kernel = exp1(distance)
    # average of E1 inside one optically thin slice
    np.fill_diagonal(kernel, 1.5 - np.euler_gamma - np.log(depth))
    return fine[:, 1] @ kernel @ fine[:, 0]/(fine[:, 0].sum()*fine[:, 1].sum())


pair_mix, pair_lam = mean_exp1(mixed, 800), mean_exp1(layered, 40)
optical = amount*molar_absorption("Sr").sum()
pair_quad = 2*quad(lambda s: (1 - s)*exp1(optical*s), 0, 1)[0]
assert abs(pair_mix/pair_quad - 1) < 1e-3
secondary_scale = (amount*M_SR*SR_K_ABSORPTION*SR_K_YIELD
                   * MU["Sr"][1]/(2*MU["in"][1]))
secondary_mix = secondary_scale*pair_mix
secondary_change = secondary_scale*(pair_lam - pair_mix)
assert abs(secondary_change) < shift
assert shift + abs(secondary_change) < 0.01

# ---- reflectivity with absorption, by recursion through the layers
r_e = const.physical_constants["classical electron radius"][0]*1e9   # nm


def wavelength(kev):
    return const.h*const.c/(kev*1e3*const.e)*1e9                     # nm


lam_refl = wavelength(8.05)
k_refl = 2*np.pi/lam_refl


def electron_density(rho, electrons, molar_mass):
    return rho*electrons/molar_mass*const.N_A*1e-21                  # 1/nm3


def potential(density, linear_absorption):
    return 4*np.pi*r_e*density - 1j*k_refl*linear_absorption


abs_sro, abs_tio2 = molar_absorption("refl")
e_sro = electron_density(RHO_SRO, 46, M_SRO)
e_tio2 = electron_density(RHO_TIO2, 38, M_TIO2)
e_mix = electron_density(RHO_MIX, 84, M_SRO + M_TIO2)
u_sro = potential(e_sro, RHO_SRO*abs_sro/M_SRO*1e-7)
u_tio2 = potential(e_tio2, RHO_TIO2*abs_tio2/M_TIO2*1e-7)
u_mix = potential(e_mix, RHO_MIX*(abs_sro + abs_tio2)/(M_SRO + M_TIO2)*1e-7)
E_SUBSTRATE = 700.0                                                  # 1/nm3, round
u_sub = potential(E_SUBSTRATE, 1.5e-5)
d_sro = amount*M_SRO/RHO_SRO*1e7/periods                             # nm
d_tio2 = amount*M_TIO2/RHO_TIO2*1e7/periods
period = d_sro + d_tio2


def reflectivity(q, potentials, thicknesses):
    """Potentials include the substrate; thicknesses do not."""
    wave = [q/2 + 0j] + [np.sqrt(q**2/4 - u) for u in potentials]
    amplitude = np.zeros_like(wave[0])
    for j in range(len(potentials) - 1, -1, -1):
        fresnel = (wave[j] - wave[j+1])/(wave[j] + wave[j+1])
        if j < len(thicknesses):
            amplitude = amplitude*np.exp(2j*wave[j+1]*thicknesses[j])
        amplitude = (fresnel + amplitude)/(1 + fresnel*amplitude)
    return np.abs(amplitude)**2


q = np.linspace(1.1, 1.8, 1401)
u_layers = [u_sro, u_tio2]*periods + [u_sub]
d_layers = [d_sro, d_tio2]*periods
r_lam = reflectivity(q, u_layers, d_layers)
r_mix = reflectivity(q, [u_mix, u_sub], [thickness_mix])
peak = np.argmax(r_lam*q**4)
e_mean = (d_sro*e_sro + d_tio2*e_tio2)/period
q_critical = np.sqrt(16*np.pi*r_e*e_mean)
q_formula = np.hypot(q_critical, 2*np.pi/period)
contrast = (r_lam*q**4)[peak]/np.max(r_mix*q**4)
assert abs(q[peak]/q_formula - 1) < 0.02
assert contrast > 4

# blurred interfaces, resolved by thin slices
sigma, step = 0.5, 0.05                                             # nm
positions = np.concatenate(([0.0], np.cumsum(d_layers)))
jumps = np.diff(np.concatenate(([0.0], u_layers)))
z = np.arange(-6*sigma, positions[-1] + 6*sigma, step) + step/2
u_blur = ndtr((z[:, None] - positions)/sigma) @ jumps
r_blur = reflectivity(q[peak:peak+1], list(u_blur) + [u_sub], [step]*len(z))[0]
blur_computed = r_blur/r_lam[peak]
blur_formula = np.exp(-(2*np.pi*sigma/period)**2)
# refraction and multiple reflection are absent from the simple damping law
assert abs(blur_computed/blur_formula - 1) < 0.05

two_theta = 2*np.degrees(np.arcsin(q[peak]*lam_refl/(4*np.pi)))
critical_angle = np.degrees(np.arcsin(q_critical*wavelength(17.5)/(4*np.pi)))
assert critical_angle < 1.0


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Mixed film thickness", f"{thickness_mix:.1f}", "nm")
show("Density SrTiO3, SrO, TiO2 (rough)", f"{RHO_MIX}, {RHO_SRO}, {RHO_TIO2}", "g/cm3")
show("Areal amount of each metal", f"{amount*const.N_A:.3e}", "atoms/cm2")
show("Number of bilayers", periods)
show("SrO sublayer thickness", f"{d_sro:.3f}", "nm")
show("TiO2 sublayer thickness", f"{d_tio2:.3f}", "nm")
show("Laminate period", f"{period:.3f}", "nm")
show("Laminate total thickness", f"{period*periods:.2f}", "nm")
for beam, name in (("in", "17.5 keV"), ("Sr", "14.2 keV"),
                   ("Ti", "4.5 keV"), ("refl", "8.05 keV")):
    show(f"Attenuation Sr, Ti, O at {name} (rough)",
         ", ".join(f"{v:g}" for v in MU[beam]), "cm2/g")
show("Beam angles to surface", f"{np.degrees(np.arcsin(SIN_ANGLE)):.0f}", "deg")
show("Total optical depth T_Sr", f"{T_Sr:.5f}")
show("Total optical depth T_Ti", f"{T_Ti:.5f}")
show("SrO optical depth A_Ti", f"{A_Ti:.5f}")
show("TiO2 optical depth B_Sr", f"{B_Sr:.6f}")
show("Apparent Sr/Ti, mixed", f"{ratio_mix:.6f}")
show("Apparent Sr/Ti, half-separated", f"{ratio_half:.6f}")
show("Apparent Sr/Ti, laminate", f"{ratio_lam:.6f}")
show("Apparent Sr metal share, mixed", f"{100*ratio_mix/(1+ratio_mix):.3f}", "%")
show("Apparent Sr metal share, laminate", f"{100*ratio_lam/(1+ratio_lam):.3f}", "%")
show("Variance of x: mixed, half, laminate",
     f"{var_mix:.4f}, {var_half:.4f}, {var_lam:.4f}")
show("Lamination shift, layer sum", f"{100*shift:.4f}", "%")
show("Lamination shift, formula", f"{100*shift_formula:.4f}", "%")
show("Single bilayer shift, SrO on top", f"{100*(highest/ratio_mix-1):.3f}", "%")
show("Single bilayer shift, TiO2 on top", f"{100*(lowest/ratio_mix-1):.3f}", "%")
show("Counts per line for one-sigma shift", f"{counts_needed:.2e}")
show("Thick comparison film", f"{thick_nm:.0f}", "nm")
show("Thick single-bilayer shift, primary signals only", f"{100*thick_shift:.1f}", "%")
show("Sr K-shell absorption (rough)", f"{SR_K_ABSORPTION:.0f}", "cm2/g")
show("Sr K fluorescence yield (rough)", f"{SR_K_YIELD:.1f}")
show("Secondary Ti signal, mixed", f"{100*secondary_mix:.3f}", "% of primary")
show("Its change on lamination, straight-ray model", f"{100*secondary_change:.4f}", "% of primary")
show("Critical angle at 17.5 keV", f"{critical_angle:.3f}", "deg")
show("Electron density SrO", f"{e_sro:.0f}", "1/nm3")
show("Electron density TiO2", f"{e_tio2:.0f}", "1/nm3")
show("Electron density SrTiO3", f"{e_mix:.0f}", "1/nm3")
show("Electron density substrate (round)", f"{E_SUBSTRATE:.0f}", "1/nm3")
show("Critical q of laminate", f"{q_critical:.4f}", "1/nm")
show("2 pi / period", f"{2*np.pi/period:.4f}", "1/nm")
show("Laminate peak q, formula", f"{q_formula:.4f}", "1/nm")
show("Laminate peak q, recursion", f"{q[peak]:.4f}", "1/nm")
show("Laminate peak 2theta at 8.05 keV", f"{two_theta:.3f}", "deg")
show("Reflectivity at peak, laminate", f"{r_lam[peak]:.3e}")
show("Reflectivity at same q, mixed", f"{r_mix[peak]:.3e}")
show("Peak of q^4 R, laminate/mixed maximum", f"{contrast:.2f}")
show("Interface width sigma", f"{sigma:.1f}", "nm")
show("Peak factor from blur, recursion", f"{blur_computed:.3f}")
show("Peak factor from blur, formula", f"{blur_formula:.3f}")
print("all tests passed")
```

Printed output:

```
Mixed film thickness: 40.0 nm
Density SrTiO3, SrO, TiO2 (rough): 5.1, 5.0, 3.9 g/cm3
Areal amount of each metal: 6.695e+16 atoms/cm2
Number of bilayers: 10
SrO sublayer thickness: 2.304 nm
TiO2 sublayer thickness: 2.277 nm
Laminate period: 4.581 nm
Laminate total thickness: 45.81 nm
Attenuation Sr, Ti, O at 17.5 keV (rough): 95, 23, 1.2 cm2/g
Attenuation Sr, Ti, O at 14.2 keV (rough): 25, 42, 2 cm2/g
Attenuation Sr, Ti, O at 4.5 keV (rough): 600, 140, 65 cm2/g
Attenuation Sr, Ti, O at 8.05 keV (rough): 115, 200, 12 cm2/g
Beam angles to surface: 45 deg
Total optical depth T_Sr: 0.00217
Total optical depth T_Ti: 0.01130
SrO optical depth A_Ti: 0.00974
TiO2 optical depth B_Sr: 0.000505
Apparent Sr/Ti, mixed: 1.004573
Apparent Sr/Ti, half-separated: 1.004830
Apparent Sr/Ti, laminate: 1.005088
Apparent Sr metal share, mixed: 50.114 %
Apparent Sr metal share, laminate: 50.127 %
Variance of x: mixed, half, laminate: 0.0000, 0.0625, 0.2500
Lamination shift, layer sum: 0.0513 %
Lamination shift, formula: 0.0512 %
Single bilayer shift, SrO on top: 0.514 %
Single bilayer shift, TiO2 on top: -0.511 %
Counts per line for one-sigma shift: 7.61e+06
Thick comparison film: 2000 nm
Thick single-bilayer shift, primary signals only: 30.9 %
Sr K-shell absorption (rough): 80 cm2/g
Sr K fluorescence yield (rough): 0.7
Secondary Ti signal, mixed: 0.427 % of primary
Its change on lamination, straight-ray model: -0.0024 % of primary
Critical angle at 17.5 keV: 0.135 deg
Electron density SrO: 1337 1/nm3
Electron density TiO2: 1117 1/nm3
Electron density SrTiO3: 1406 1/nm3
Electron density substrate (round): 700 1/nm3
Critical q of laminate: 0.4170 1/nm
2 pi / period: 1.3716 1/nm
Laminate peak q, formula: 1.4336 1/nm
Laminate peak q, recursion: 1.4310 1/nm
Laminate peak 2theta at 8.05 keV: 2.010 deg
Reflectivity at peak, laminate: 8.272e-03
Reflectivity at same q, mixed: 1.128e-03
Peak of q^4 R, laminate/mixed maximum: 5.70
Interface width sigma: 0.5 nm
Peak factor from blur, recursion: 0.624
Peak factor from blur, formula: 0.625
all tests passed
```
